\section*{Which Junction Sets the Period of a Coulomb Staircase?}

\section{What the two junctions allow}

\textbf{Q.} I pass a current through a small metal particle that touches neither of its two leads. The current rises in steps as I raise the bias. I would like to extract a capacitance from the step spacing, but there are two junctions. Where do I start?

\textbf{A.} With the energy released by one tunnelling event. Let lead 1 be at potential $V>0$ and lead 2 at zero. Junction $i$ has capacitance $C_i$ and resistance $R_i$, and $C_\Sigma=C_1+C_2$. The island carries charge $Q=Ne$, with $e>0$. I follow positive charge from lead 1 to lead 2; the electrons go the other way. For now there is no gate and no offset charge.

The island potential $\phi$ follows from $Q=C_1(\phi-V)+C_2\phi$:
\begin{equation}
\phi=\frac{C_1V+Q}{C_\Sigma},\qquad V-\phi=\frac{C_2V-Q}{C_\Sigma}.
\label{phi}
\end{equation}
In the stored energy the terms linear in $Q$ cancel:
\begin{equation}
U=\tfrac12C_1(V-\phi)^2+\tfrac12C_2\phi^2
=\frac{C_1C_2V^2}{2C_\Sigma}+\frac{Q^2}{2C_\Sigma}.
\end{equation}

Now let $e$ enter through junction 1. The capacitor charge on lead 1, $C_1(V-\phi)$, changes by $-eC_1/C_\Sigma$. The source must therefore supply $e-eC_1/C_\Sigma=eC_2/C_\Sigma$, and it does work $eVC_2/C_\Sigma$. Subtracting the rise of $U$, which is $[(N+1)^2-N^2]e^2/2C_\Sigma$, gives the released energy
\begin{equation}
E_1(N)=\frac{e}{C_\Sigma}\left(C_2V-Ne-\frac e2\right).
\label{E1}
\end{equation}
When $e$ leaves through junction 2, the source supplies $eC_1/C_\Sigma$ to restore the capacitor charge on lead 1, while $U$ changes by $(1-2N)e^2/2C_\Sigma$. Hence
\begin{equation}
E_2(N)=\frac{e}{C_\Sigma}\left(C_1V+Ne-\frac e2\right).
\label{E2}
\end{equation}

At zero temperature an event needs $E>0$. Junction 1 can take the island from $N$ to $N+1$ once
\begin{equation}
V>\frac{(N+\frac12)e}{C_2},
\label{thr}
\end{equation}
and junction 2 can take it from $N$ to $N-1$ once $V>(\frac12-N)e/C_1$. There are thus two families of thresholds, with periods $e/C_2$ and $e/C_1$. Each junction's thresholds contain the capacitance of the \emph{other} junction, because that capacitance decides how much of $V$ falls across the junction that opens.

\textbf{Q.} So energy alone does not tell me which period I shall see?

\textbf{A.} No. Rates are needed. I assume sequential tunnelling, $R_i\gg h/e^2$, and a continuous spectrum on the island. With constant matrix elements and densities of states, the number of usable pairs of filled and empty states at $T=0$ is proportional to $E$. A junction held at voltage $v$ without charging energy has $E=ev$ and must carry $e\Gamma=v/R$, which fixes the factor: $\Gamma=E/(e^2R)$. With $\tau_i=R_iC_\Sigma$,
\begin{equation}
\Gamma_1(N)=\frac{C_2V/e-N-\frac12}{\tau_1},\qquad
\Gamma_2(N)=\frac{C_1V/e+N-\frac12}{\tau_2},
\label{rates}
\end{equation}
each replaced by zero when negative. The reverse events would need charges outside the range that these two processes reach, so they are absent from the steady state at $T=0$.

\section{A fast and a slow junction}

\textbf{Q.} Suppose junction 1 is much the faster, $R_1\ll R_2$. What does the island do?

\textbf{A.} Junction 1 fills it until the next charge would cost energy. By (\ref{thr}) the filling stops at the integer $N=M$ nearest to $C_2V/e$. Whenever a charge leaks out through junction 2, junction 1 replaces it quickly. The island is then a single-electron box in equilibrium with lead 1, and the slow junction plays the part of the box's gate capacitor. One more charge is drawn in each time $C_2V$ grows by $e$, so the period is $e/C_2$, with $C_2$ the capacitance of the slow junction.

The slow junction also sets the current. Between thresholds
\begin{equation}
I=e\,\Gamma_2(M)=\frac{C_1V+Me-\frac e2}{R_2C_\Sigma}.
\label{tread}
\end{equation}
Where current already flows, raising $M$ by one at fixed $V$ adds a riser $e/(R_2C_\Sigma)$. Along a tread, $V$ grows by $e/C_2$ and adds $(C_1/C_2)\,e/(R_2C_\Sigma)$. Together they give
\begin{equation}
\frac{e}{R_2C_\Sigma}\left(1+\frac{C_1}{C_2}\right)=\frac{e}{R_2C_2}
\end{equation}
per period, of which the riser is the fraction $C_2/C_\Sigma$. If the slow junction has the smaller capacitance, the period is still $e/C_2$, but the riser is less than half of the rise per period; for $C_2\ll C_1$ the steps are only small ripples on a ramp. Flat treads need $C_2\gg C_1$ as well as $R_2\gg R_1$.

The start of conduction is a separate matter. From $N=0$, current begins at the lower of $e/2C_2$ and $e/2C_1$. For $C_1>C_2$ a ramp therefore starts before the first step of the $e/C_2$ family.

\textbf{Q.} Can you separate ``slow'' from ``larger capacitance''? In my samples they tend to come together.

\textbf{A.} Take $C_1=1$~aF, $C_2=2$~aF, $R_1=10$~M$\Omega$ and $R_2=1000$~M$\Omega$, so that $e/C_2=80.1$~mV. I located the maxima of $dI/dV$ in the stationary solution of the rate equations at $T=0$, on a 0.2~mV grid. They lie at 40.1, 120.3, 200.5, 280.5 and 360.7~mV, as (\ref{thr}) requires within the grid. Exchanging the capacitances at fixed resistances makes the slow capacitance 1~aF, the smaller one, and the period becomes 160.2~mV. Exchanging the resistances instead, at fixed capacitances, also gives 160.2~mV. In both cases the period follows the slow junction, not the larger capacitance.

\section{Are unequal resistances necessary?}

\textbf{Q.} Then with equal resistances there should be no staircase at all?

\textbf{A.} That is too strong, and the rates show why. Consider a threshold of junction 1, $V_M=(M+\frac12)e/C_2$, where current already flows. Let $j=M-N$ count the missing charges and define
\begin{equation}
K=\frac{C_\Sigma V_M}{e}-1,\qquad r=\frac{R_1}{R_1+R_2}.
\end{equation}
Put $C_2V_M/e=M+\frac12$ into (\ref{rates}). The filling rate becomes $j/\tau_1$. In the emptying rate, $C_1V_M/e+M-\frac12=C_\Sigma V_M/e-1=K$, so that rate is $(K-j)/\tau_2$. Charge changes by one unit at a time, so in the steady state the flows between neighbouring states balance:
\begin{equation}
P_j\,\frac{K-j}{\tau_2}=P_{j+1}\,\frac{j+1}{\tau_1}
\quad\Rightarrow\quad
P_j=P_0\binom Kj\left(\frac{R_1}{R_2}\right)^{j}.
\end{equation}
For integer $K$ the weights sum to $(1+R_1/R_2)^K=(1-r)^{-K}$, and this is a binomial distribution:
\begin{equation}
P_0=(1-r)^K,\qquad \bar\jmath=Kr,\qquad \mathrm{var}\,j=Kr(1-r).
\label{binom}
\end{equation}
For other $K$ the chain ends at the first integer above $K$. With $R_1\ll R_2$ the resulting error is small, of order $(R_1/R_2)^{n+1}$ if the chain ends at $j=n$. With equal resistances it matters at small $K$ and dies away as $K$ grows.

The current at the threshold is $e\bar\jmath/\tau_1$, that is
\begin{equation}
I(V_M)=\frac{eKr}{R_1C_\Sigma}=\frac{V_M-e/C_\Sigma}{R_1+R_2}.
\label{line}
\end{equation}
For $R_1\ll R_2$ the feet of the risers thus lie on a straight line whose voltage intercept is $e/C_\Sigma$. In this model the period then gives you $C_2$ and the intercept gives you $C_\Sigma$. With comparable resistances and non-integer $K$, the first feet lie above the line.

\textbf{Q.} How does that distribution tell me whether a step is visible?

\textbf{A.} Go slightly past the threshold, to $V_M+\delta V$. The state $M+1$ opens with the small rate $\epsilon=C_2\,\delta V/(e\tau_1)$ and empties at $\Gamma_2(M+1)=(K+1)/\tau_2$. Its occupation is therefore $p=P_0\,\epsilon\,\tau_2/(K+1)$. The other states lose the fraction $p$ of their weight, and their mean emptying rate is $(K-\bar\jmath)/\tau_2$. The extra current is
\begin{equation}
\delta I=ep\,\frac{(K+1)-(K-\bar\jmath)}{\tau_2}
=eP_0\,\epsilon\,\frac{1+Kr}{K+1}.
\end{equation}
For integer $K$ a threshold of junction 2 falls at the same voltage, because the emptying rate $(K-j)/\tau_2$ vanishes at $j=K$, and it adds a jump of its own. All other changes with $V$ are smooth through the threshold, so the opening of the state $M+1$ makes the slope jump by
\begin{equation}
\Delta\frac{dI}{dV}=(1-r)^K\,\frac{C_2}{R_1C_\Sigma}\,\frac{1+Kr}{K+1}.
\label{jump}
\end{equation}

Exchanging the labels gives the family of junction 2, with $r^K$ in place of $(1-r)^K$ for integer $K$. For other $K$ and $R_1\ll R_2$, its top-state weight is of order $(R_1/R_2)^{n}$, with $n$ the first integer above $K$. If $R_1\ll R_2$, one family survives and the other is suppressed. If $R_1=R_2$, both fade roughly as $2^{-K}$. Unequal resistances therefore select one family and make it last.

Physically, with equal resistances neither junction holds the charge at its own limit. By (\ref{binom}) the charge variance is then $K/4$ for integer $K$, and close to it for other large $K$. It grows with bias, and the state at the limit is occupied ever more rarely, so at large $K$ opening one more charge state hardly changes the mean.

\textbf{Q.} And unequal capacitances with equal resistances?

\textbf{A.} If they are strongly unequal, with $C_2\gg C_1$, they make the first step distinct, but they do not stop the fading. Since $K+1=(C_\Sigma/C_2)(M+\frac12)$, a dominant $C_2$ gives the smallest $K$ for a given step number; as $C_1/C_2\to0$, $K\to M-\frac12$. It still grows with $M$.

As a measure, take the contrast $(g_{\max}-g_{\min})/(g_{\max}+g_{\min})$ of $g=dI/dV$ over one period $e/C_2$ centred on $V_M$. The values below are for $T=0$, with $R_1+R_2=1010$~M$\Omega$ held fixed, on a grid of 400 steps per period. A much finer grid raises the first row to 0.978 and 0.931 and moves the other entries by at most 0.001.
\begin{center}
\begin{tabular}{lcc}
 & $M=1$ & $M=4$\\
$R$: 10, 1000 M$\Omega$; $C$: 1, 2 aF & 0.975 & 0.928\\
$R$ equal; $C$: 1, 2 aF & 0.210 & 0.008\\
$R$ equal; $C$: 0.3, 2.7 aF & 0.532 & 0.038
\end{tabular}
\end{center}
The third row has a distinct step at $M=1$ without any difference in resistance, and it has nearly lost the one at $M=4$.

\textbf{Q.} Does the good staircase last for ever?

\textbf{A.} No. It blurs when the mean shortage $Kr$ reaches about one. For large $K\simeq C_\Sigma V/e$ this happens near
\begin{equation}
V\sim\frac{e}{C_\Sigma}\left(1+\frac{R_2}{R_1}\right),
\end{equation}
here 5.4~V. This is a limit of the model only: a 1~nm oxide with a breakdown field near 10~MV/cm would fail at about 1~V. The risers widen at much lower bias. Past a threshold, filling at $\epsilon$ must overtake emptying at $(K+1)/\tau_2$, which takes $\delta V\simeq(K+1)(R_1/R_2)\,e/C_2$. For $M=4$, $K=5.75$ and this is $6.75\times0.01\times80.1=5.4$~mV.

\section{A copper particle under a tip}

\textbf{Q.} Put it in my terms: a copper particle on a thin oxide, with a scanning tip above.

\textbf{A.} Let the tip be junction 1 and the oxide junction 2, with the values above, a particle 10~nm across and a temperature of 4.2~K. These are rough values, and 10~M$\Omega$ requires a tip close to the particle. The charging energy $e^2/2C_\Sigma$ is 26.7~meV against $kT=0.36$~meV.

At the centre of the fourth tread, $V=4e/C_2=320.4$~mV. With $e/C_1=160.2$~mV, (\ref{tread}) gives
\begin{equation}
I=\frac{320.4+3.5\times160.2}{3\times1000}\ \frac{\mathrm{mV}}{\mathrm{M}\Omega}=294\ \mathrm{pA}.
\end{equation}
The full rate equations give 288~pA. The difference is the finite speed of the tip junction. The mean charge is 3.895 rather than 4, and each missing charge costs one riser, 53.4~pA, so the loss is $0.105\times53.4=5.6$~pA.

At 4.2~K the steepest points lie at 40.3, 120.7, 201.1, 281.3 and 361.7~mV. Their mean spacing is 80.35~mV, or 0.3\% above $e/C_2$. They sit slightly above the thresholds, and the lag grows with step number. The contrast at $M=4$ is 0.88 at 4.2~K and 0.42 at 77~K.

\textbf{Q.} What will my real particle do that this model does not?

\textbf{A.} The first difference is the barrier. At a tread centre $C_2V=Me$, so by (\ref{phi}) the whole bias falls across the oxide. For a 1~nm, 2~eV barrier with the free-electron mass and no image force, the ratio $I/V$ at 320~mV is about 4.5\% above its low-bias value when copper's free-electron waves are matched at the barrier faces (5.7\% in the WKB approximation without a prefactor); $dI/dV$ rises about three times as much. The tread current rises by slightly less, about 4\%, because charging lowers the mean drop during the event to 294~mV. The electrostatic thresholds stay where they are. The same barrier, with an area of 20~nm$^2$ and relative permittivity 9, would have about 1.6~aF and, in the WKB approximation without a prefactor, 2100~M$\Omega$. Matching copper's free-electron waves at the barrier faces lowers the resistance to about 700~M$\Omega$, so the assumed oxide values are of the right order. The field is 3.2~MV/cm, against a breakdown field of roughly 10~MV/cm.

The island spectrum is less safely continuous. The free-electron level spacing is 0.21~meV, not far below $kT$, though both are small beside the charging energy. The lifetime broadening of a charge state through the tip junction is of order $\hbar/(R_1C_\Sigma)=0.02$~meV, far below the charging energy; it is not the width of a single electron level. The small value $h/(e^2R_1)=0.003$ supports sequential tunnelling.

Heating deserves attention. One charge passing through both junctions releases $eV=320$~meV in all, of which (\ref{E2}) assigns 294~meV to the oxide junction. If the whole 320~meV were left at once in the island's electrons, they would reach 53~K, an upper limit for one event that starts from the bath temperature. With a rough electron--phonon constant of $2\times10^9$~W\,m$^{-3}$K$^{-5}$ they cool to 6.0~K within the 60~ps that the tip junction takes to refill the island, provided the lattice stays at 4.2~K. Both temperatures use the free-electron heat-capacity coefficient, 71~J\,m$^{-3}$K$^{-2}$; with copper's measured value, about 98, they become 45~K and 6.6~K. For so small a particle that is optimistic: with a bulk Debye spectrum (343~K), 320~meV kept in the particle would bring electrons and lattice together to about 15~K. The electron temperature at refilling depends on how fast heat escapes into the support, and it can be well above that of the bath.

\textbf{Q.} And stray charges, or a gate?

\textbf{A.} An offset charge $q_0e$ replaces $N$ by $N+q_0$ in (\ref{thr}). The steps shift by $q_0e/C_2$ and keep their period: for $q_0=0.2$ the first step moves to 56~mV and the spacing stays at 80.1~mV.

A gate $C_g$ held at lead 2's potential is electrostatically in parallel with $C_2$, so the period becomes $e/(C_2+C_g)$. For 0.2~aF that is 72.8~mV. If the gate follows lead 1, it is in parallel with $C_1$ and the period remains $e/C_2$. The simple rule therefore needs $C_g\ll C_2$ when the gate is referred to the slow side.

\textbf{Q.} If I withdraw the tip, what should I expect?

\textbf{A.} Its resistance rises steeply. Once the tip junction is much slower than the oxide, the island equilibrates with the substrate, and the period measures the tip capacitance at that distance. In between, where the resistances are comparable, the higher steps fade. Before you turn a spacing into a capacitance, establish which junction is the slow one. The numerical output below lists most of the values used here.

\section*{Calculated quantities}
\begin{verbatim}
fast junction (tip): C1 = 1.0 aF, R1 = 10 Mohm
slow junction (oxide): C2 = 2.0 aF, R2 = 1000 Mohm
temperature = 4.2 K; particle diameter = 10 nm
period e/C2 = 80.11 mV; e/C1 = 160.22 mV
charging energy e^2/(2 Csum) = 26.70 meV
riser e/(R2 Csum) = 53.41 pA
rise per period e/(R2 C2) = 80.11 pA
riser share C2/Csum = 0.667
steps found at 0 K (mV): [ 40.1 120.3 200.5 280.5 360.7]
steps found at 4.2 K (mV): [ 40.3 120.7 201.1 281.3 361.7]
mean period at 4.2 K = 80.35 mV
C1=2, C2=1 aF: first 80.3 mV, period 160.2 mV
R1, R2 exchanged: first 80.3 mV, period 160.2 mV
offset charge 0.2 e: first 56.3 mV, period 80.1 mV
gate 0.2 aF at slow lead: first 36.5 mV, period 72.8 mV
gate 0.2 aF at fast lead: first 40.1 mV, period 80.2 mV
tread centres: V mV | ideal pA | 0 K pA | 4.2 K pA | mean N at 0 K
  80.1 | 53.4 | 52.4 | 52.4 | 0.980
  160.2 | 133.5 | 130.9 | 130.9 | 1.951
  240.3 | 213.6 | 209.5 | 209.5 | 2.923
  320.4 | 293.7 | 288.1 | 288.1 | 3.895
thresholds: V mV | K | P(top state) | slope jump nS
  120.2 | 1.25 | 0.9876 | 29.63
  200.3 | 2.75 | 0.9730 | 17.77
  280.4 | 4.25 | 0.9586 | 12.68
  360.5 | 5.75 | 0.9444 | 9.86
equal R (505 Mohm each): P(top) at M=4 = 0.0186
contrast of dI/dV at 0 K, M = 1 and M = 4:
  example: 0.975, 0.928
  equal R, C 1 and 2 aF: 0.210, 0.0079
  equal R, C 0.3 and 2.7 aF: 0.532, 0.0384
example contrast, M=4: 4.2 K 0.880; 77 K 0.422
blurring voltage (e/Csum)(1+R2/R1) = 5.39 V
relative shift with more charge states = 1.3e-13
kT at 4.2 K = 0.362 meV
Cu level spacing (free electrons) = 0.211 meV
lifetime broadening hbar/(R1 Csum) = 0.0219 meV
h/(e^2 R1) = 0.00258
electron-phonon constant (rough) = 2e+09 W/(m3 K5)
island just after a tunnel event, at most = 53 K
refill time = 60 ps; island then at 6.0 K
oxide: 1 nm, 2 eV, 20 nm2, eps_r 9 (rough)
oxide estimate: R = 2056 Mohm, C = 1.59 aF
barrier nonlinearity at 320 mV = 5.7 %
oxide field at 320 mV = 3.2 MV/cm (breakdown roughly 10)
\end{verbatim}
